# Resistivity of metal films with partly specular walls: the Fuchs-Sondheimer limits: test program

```python
"""Conductivity of a metal film with partly specular walls (Fuchs-Sondheimer).

Result under test, with kappa = d/l (thickness / bulk mean free path),
p = specular fraction, u = |cos(angle to film normal)|, S = sigma/sigma_bulk:
  S = 1 - 3(1-p)/(2 kappa) * Int_0^1 (u-u^3)(1-e^(-kappa/u))/(1-p e^(-kappa/u)) du
  thick film: rho/rho_bulk - 1 -> 3(1-p)/(8 kappa)
  thin film:  S -> (3 kappa/4)(1+p)/(1-p) [ln(1/kappa) + 1 - gamma - L(p)]
  L(p) = (1-p)^3/(1+p) * sum_n n^2 p^(n-1) ln n,  gamma = Euler's constant.
The kinetic equation is also solved numerically, without these formulas.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expn

NODES, WEIGHTS = np.polynomial.legendre.leggauss(40)


def direction_factor(kappa, u, loss):
    """Film-averaged response of direction u relative to bulk; loss = 1-p."""
    x = kappa / u
    decay = np.exp(-x)
    absorbed = -np.expm1(-x)
    return 1 - loss * absorbed / (x * (absorbed + decay * loss))


def film_ratio(kappa, loss_of_u, u_max=1.0):
    """S by quadrature over directions with u < u_max."""
    edges = np.concatenate(([0.0], np.logspace(-5, np.log10(u_max), 13)))
    total = 0.0
    for a, b in zip(edges[:-1], edges[1:]):
        u = 0.5 * (a + b) + 0.5 * (b - a) * NODES
        f = (1 - u**2) * direction_factor(kappa, u, loss_of_u(u))
        total += 0.5 * (b - a) * np.dot(WEIGHTS, f)
    return 1.5 * total


def constant_loss(p):
    return lambda u: (1 - p) * np.ones_like(u)


def log_shift(p):
    n = np.arange(1, 2001, dtype=float)
    return (1 - p)**3 / (1 + p) * np.sum(n**2 * p**(n - 1) * np.log(n))


def thin_law(kappa, p):
    bracket = np.log(1 / kappa) + 1 - np.euler_gamma - log_shift(p)
    return 0.75 * kappa * (1 + p) / (1 - p) * bracket


def diffuse_closed(kappa):
    """S for p = 0 in exponential integrals."""
    return (1 - 3 / (8 * kappa)
            + 1.5 / kappa * (expn(3, kappa) - expn(5, kappa)))


# --- Kinetic equation stepped across the film, bounce after bounce ---
def sweep(start, step, cells):
    """Trapezoidal steps of u*l*d(chi)/dz = 1 - chi from one wall to the other."""
    chi = np.empty((cells + 1, start.size))
    chi[0] = start
    for i in range(cells):
        chi[i + 1] = (chi[i] * (1 - step / 2) + step) / (1 + step / 2)
    return chi


kappa_t, p_t, cells = 0.5, 0.4, 2000
u_t, w_t = 0.5 * (1 + NODES), 0.5 * WEIGHTS
step_t = kappa_t / (u_t * cells)
start_t = np.zeros_like(u_t)
for bounce in range(20):
    up = sweep(start_t, step_t, cells)
    down = sweep(p_t * up[-1], step_t, cells)
    start_t = p_t * down[-1]
z_mean = 0.5 * (up[1:] + up[:-1] + down[1:] + down[:-1]).mean(axis=0) / 2
phi = (np.arange(16) + 0.5) * 2 * np.pi / 16
vx2 = ((1 - u_t[:, None]**2) * np.cos(phi)**2).mean(axis=1)
S_kinetic = np.dot(w_t, vx2 * z_mean) / np.dot(w_t, vx2)
S_formula = film_ratio(kappa_t, constant_loss(p_t))
assert abs(S_kinetic - S_formula) < 1e-4
depth = np.linspace(0, kappa_t, cells + 1)[:, None]
profile = 1 - (1 - p_t) * np.exp(-depth / u_t) / (1 - p_t * np.exp(-kappa_t / u_t))
inner = u_t > 0.05
assert np.max(np.abs(up - profile)[:, inner]) < 1e-5

# --- Unfolding of specular bounces into thicker diffuse films ---
n = np.arange(1, 401, dtype=float)
for kappa, p in ((0.3, 0.7), (0.05, 0.5), (2.0, 0.2)):
    unfolded = (1 - p)**2 * np.sum(n * p**(n - 1) * diffuse_closed(n * kappa))
    assert abs(unfolded - film_ratio(kappa, constant_loss(p))) < 1e-9

# --- Thick-film law and its exponentially small remainder ---
for p in (0.0, 0.5):
    for kappa in (2.0, 5.0, 10.0):
        rest = film_ratio(kappa, constant_loss(p)) - 1 + 3 * (1 - p) / (8 * kappa)
        bound = (3 * (1 - p)**2 / (8 * kappa) * np.exp(-kappa)
                 / (1 - p * np.exp(-kappa)))
        assert 0 < rest < bound
    slope = 1000 * (1 / film_ratio(1000.0, constant_loss(p)) - 1)
    assert abs(slope - 3 * (1 - p) / 8) < 2e-4

# --- Thin-film law: the error must equal the predicted next term ---
for p in (0.0, 0.5):
    kappa = 1e-3
    error = film_ratio(kappa, constant_loss(p)) - thin_law(kappa, p)
    next_term = kappa**2 / 2 * (1 + 4 * p + p**2) / (1 - p)**2
    assert abs(error / next_term - 1) < 0.02

# --- Sodium example: rough density and resistivities, assumed p ---
density = 2.5e28
rho_warm, rho_cold = 5e-8, 5e-10
p = 0.5
temperature = 300.0
hbar, e, m = const.hbar, const.e, const.m_e
k_F = (3 * np.pi**2 * density)**(1 / 3)
v_F = hbar * k_F / m
E_F = hbar**2 * k_F**2 / (2 * m)
kT = const.k * temperature
tau_warm = m / (density * e**2 * rho_warm)
l_warm = hbar * k_F / (density * e**2 * rho_warm)
l_cold = hbar * k_F / (density * e**2 * rho_cold)
assert abs(l_warm / (v_F * tau_warm) - 1) < 1e-12

# Bulk conductivity from the thermally smeared Fermi surface.
y = np.linspace(-30, 30, 6001)
energy = E_F + kT * y
dos = (2 * m)**1.5 * np.sqrt(energy) / (2 * np.pi**2 * hbar**3)
window = 1 / (4 * np.cosh(y / 2)**2)
sigma_T = e**2 * tau_warm * np.sum(dos * 2 * energy / (3 * m) * window) * (y[1] - y[0])
smear_shift = sigma_T * rho_warm - 1
assert abs(smear_shift) < 1e-3

print("Na electron density (rough) = %.2e cm^-3" % (density * 1e-6))
print("bulk resistivity, warm (rough) = %.2f microohm cm" % (rho_warm * 1e8))
print("bulk resistivity, cold (rough) = %.3f microohm cm" % (rho_cold * 1e8))
print("specular fraction p (assumed) = %.2f" % p)
print("Fermi wavevector = %.3f nm^-1" % (k_F * 1e-9))
print("Fermi velocity = %.3e m/s" % v_F)
print("Fermi energy = %.3f eV" % (E_F / e))
print("relaxation time, warm = %.2f fs" % (tau_warm * 1e15))
print("mean free path, warm = %.2f nm" % (l_warm * 1e9))
print("mean free path, cold = %.1f nm" % (l_cold * 1e9))
print("test film d/l=%.1f, p=%.1f: S kinetic = %.6f" % (kappa_t, p_t, S_kinetic))
print("test film: S from integral = %.6f" % S_formula)

for d_nm in (300, 100, 30):
    kappa = d_nm * 1e-9 / l_warm
    S = film_ratio(kappa, constant_loss(p))
    print("warm %d nm: d/l = %.3f" % (d_nm, kappa))
    print("  exact resistivity increase = %.2f %%" % (100 * (1 / S - 1)))
    print("  thick-film law = %.2f %%" % (100 * 3 * (1 - p) / (8 * kappa)))
    print("  film resistivity = %.3f microohm cm" % (rho_warm * 1e8 / S))

d = 100e-9
kappa = d / l_cold
S_cold = film_ratio(kappa, constant_loss(p))
S_thin = thin_law(kappa, p)
S_log = 0.75 * kappa * (1 + p) / (1 - p) * np.log(1 / kappa)
next_term = kappa**2 / 2 * (1 + 4 * p + p**2) / (1 - p)**2
assert abs(S_thin + next_term - S_cold) < 0.3 * abs(S_thin - S_cold)
print("cold 100 nm: d/l = %.5f" % kappa)
print("  ln(l/d) = %.4f" % np.log(1 / kappa))
print("  L(p) = %.4f" % log_shift(p))
print("  constant 1-gamma-L(p) = %.4f" % (1 - np.euler_gamma - log_shift(p)))
print("  S exact = %.4f" % S_cold)
print("  S thin-film law = %.4f" % S_thin)
print("  next term of thin-film law = %.4f" % next_term)
print("  S with bare logarithm only = %.4f" % S_log)
print("  film resistivity = %.4f microohm cm" % (rho_cold * 1e8 / S_cold))
print("  rho film / rho bulk = %.3f" % (1 / S_cold))

# Share of the current carried by grazing electrons, u < 0.1.
share_film = film_ratio(kappa, constant_loss(p), 0.1) / S_cold
share_bulk = 1.5 * (0.1 - 0.1**3 / 3)
assert share_film > 2 * share_bulk
print("  current share of u<0.1, film = %.3f" % share_film)
print("  current share of u<0.1, bulk = %.3f" % share_bulk)

# --- Neglected effects ---
du = np.pi / (k_F * d)
subbands = int(1 / du)
u_j = du * np.arange(1, subbands + 1)
S_sub = 1.5 * du * np.sum((1 - u_j**2) * direction_factor(kappa, u_j, 1 - p))
assert abs((S_sub - S_cold) / (-0.75 * du) - 1) < 0.05
print("thermal smearing kT/E_F at 300 K = %.4f" % (kT / E_F))
print("  resulting shift of bulk sigma = %.1e" % smear_shift)
print("occupied subbands, 100 nm = %d" % subbands)
print("  cold S from subband sum = %.4f" % S_sub)
d_cut = np.sqrt(np.pi * l_cold / k_F)
print("subbands cut the cold logarithm below d = %.1f nm" % (d_cut * 1e9))
reflection = 0.1
for name, path in (("warm", l_warm), ("cold", l_cold)):
    hits = reflection * path / (2 * d)
    print("grain reflections per free path, %s = %.3f" % (name, hits))

# Rough wall p(u) = exp(-s u^2), matched to the same thick-film limit.
s = brentq(lambda t: 2 * (t - 1 + np.exp(-t)) / t**2 - p, 0.1, 20)


def rough_loss(u):
    return -np.expm1(-s * u**2)


assert abs(film_ratio(30.0, rough_loss) - 1 + 3 * (1 - p) / (8 * 30.0)) < 1e-9
cube_root_law = np.pi / np.sqrt(3) * (1e-5 / s)**(1 / 3)
assert abs(film_ratio(1e-5, rough_loss) / cube_root_law - 1) < 0.01
S_rough = film_ratio(kappa, rough_loss)
print("rough wall: s = %.4f" % s)
print("  rms height = %.4f nm" % (np.sqrt(s) / (2 * k_F) * 1e9))
print("  cold 100 nm S, rough wall = %.4f" % S_rough)
print("  cube-root law = %.4f" % (np.pi / np.sqrt(3) * (kappa / s)**(1 / 3)))
print("tests ok")
```

Output:

```
Na electron density (rough) = 2.50e+22 cm^-3
bulk resistivity, warm (rough) = 5.00 microohm cm
bulk resistivity, cold (rough) = 0.050 microohm cm
specular fraction p (assumed) = 0.50
Fermi wavevector = 9.046 nm^-1
Fermi velocity = 1.047e+06 m/s
Fermi energy = 3.118 eV
relaxation time, warm = 28.39 fs
mean free path, warm = 29.73 nm
mean free path, cold = 2973.0 nm
test film d/l=0.5, p=0.4: S kinetic = 0.668736
test film: S from integral = 0.668736
warm 300 nm: d/l = 10.091
  exact resistivity increase = 1.89 %
  thick-film law = 1.86 %
  film resistivity = 5.095 microohm cm
warm 100 nm: d/l = 3.364
  exact resistivity increase = 5.89 %
  thick-film law = 5.57 %
  film resistivity = 5.294 microohm cm
warm 30 nm: d/l = 1.009
  exact resistivity increase = 20.43 %
  thick-film law = 18.58 %
  film resistivity = 6.021 microohm cm
cold 100 nm: d/l = 0.03364
  ln(l/d) = 3.3922
  L(p) = 1.2959
  constant 1-gamma-L(p) = -0.8731
  S exact = 0.1974
  S thin-film law = 0.1906
  next term of thin-film law = 0.0074
  S with bare logarithm only = 0.2567
  film resistivity = 0.2533 microohm cm
  rho film / rho bulk = 5.067
  current share of u<0.1, film = 0.426
  current share of u<0.1, bulk = 0.149
thermal smearing kT/E_F at 300 K = 0.0083
  resulting shift of bulk sigma = 8.5e-05
occupied subbands, 100 nm = 287
  cold S from subband sum = 0.1948
subbands cut the cold logarithm below d = 32.1 nm
grain reflections per free path, warm = 0.015
grain reflections per free path, cold = 1.487
rough wall: s = 2.5569
  rms height = 0.0884 nm
  cold 100 nm S, rough wall = 0.3919
  cube-root law = 0.4282
tests ok
```
